# Complete and constrained gas equilibrium in halide growth of gallium nitride: verification in Python

```python
"""
Result under test: at 1300 K complete equilibrium nearly removes ammonia and
predicts GaN etching, while a kinetic limit on ammonia loss permits growth.

Reactions: 1/2 N2 + 3/2 H2 = NH3 (constant Kf, standard pressure 1 bar)
           GaCl + NH3 = GaN(solid) + HCl + H2 (constant K)
Amounts are moles per mole of feed: a NH3, g GaCl, s HCl, h H2, n0 N2.
xi = ammonia decomposed, x = GaN deposited (negative means etched),
alpha = xi/a. Gases are ideal; solid GaN has unit activity.
Molecular energies: frozen-core CCSD(T)/cc-pVTZ at rounded geometries.
Vibrational wavenumbers and reactor inputs are rough typical values.
"""
from itertools import count

import h5py
import numpy as np
from scipy import constants as c
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaincc, jn_zeros
from pyscf import gto, scf, cc, lib

# Coupled-cluster work arrays stay in memory, without a disk file.
array_number = count()


def memory_store(*args, **kwargs):
    return h5py.File(f"memory_{next(array_number)}", "w",
                     driver="core", backing_store=False)


lib.H5TmpFile = memory_store

T = 1300.0
P = 760 * c.torr
P0 = 1e5
kT = c.k * T
cm_energy = c.h * c.c * 100
hartree = c.physical_constants["Hartree energy"][0]
mass = {"H": 1.00783 * c.atomic_mass, "N": 14.00307 * c.atomic_mass}


# Molecular geometries in angstrom and wavenumbers in 1/cm.
def amine_geometry(bond, angle_deg):
    half = np.radians(angle_deg / 2)
    return [("N", (0, 0, 0)),
            ("H", (bond*np.sin(half), 0, bond*np.cos(half))),
            ("H", (-bond*np.sin(half), 0, bond*np.cos(half)))]


bond_nh = 1.01
radius_h = 2*bond_nh*np.sin(np.radians(107/2))/np.sqrt(3)
height_h = np.sqrt(bond_nh**2 - radius_h**2)
ammonia = [("N", (0, 0, 0))] + [
    ("H", (radius_h*np.cos(t), radius_h*np.sin(t), height_h))
    for t in 2*np.pi*np.arange(3)/3]
geometry = {"NH3": ammonia,
            "N2": [("N", (0, 0, 0)), ("N", (0, 0, 1.10))],
            "H2": [("H", (0, 0, 0)), ("H", (0, 0, 0.74))],
            "NH2": amine_geometry(1.02, 103),
            "H": [("H", (0, 0, 0))]}
waves = {"NH3": [950, 1630, 1630, 3340, 3440, 3440],
         "N2": [2330], "H2": [4160], "NH2": [1500, 3220, 3300], "H": []}
symmetry = {"NH3": 3, "N2": 2, "H2": 2}


def ground_energy(name):
    spin = 1 if name in ("NH2", "H") else 0
    mol = gto.M(atom=geometry[name], basis="cc-pvtz", spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    energy = mf.e_tot
    if mol.nelectron > 1:
        frozen = sum(atom[0] == "N" for atom in geometry[name])
        solver = cc.UCCSD(mf, frozen=frozen) if spin else cc.CCSD(mf, frozen=frozen)
        solver.kernel()
        assert solver.converged
        energy = solver.e_tot
        if mol.nelectron > 2:
            energy += solver.ccsd_t()
    return energy*hartree + 0.5*sum(waves[name])*cm_energy


energy0 = {name: ground_energy(name) for name in geometry}
formation0 = energy0["NH3"] - 0.5*energy0["N2"] - 1.5*energy0["H2"]
bond0 = energy0["NH2"] + energy0["H"] - energy0["NH3"]


def inertia(name):
    masses = np.array([mass[atom[0]] for atom in geometry[name]])
    xyz = np.array([atom[1] for atom in geometry[name]], float)*1e-10
    xyz -= np.average(xyz, axis=0, weights=masses)
    tensor = sum(m*(np.dot(r, r)*np.eye(3) - np.outer(r, r))
                 for m, r in zip(masses, xyz))
    return np.linalg.eigvalsh(tensor)


def rotation(name, temp):
    moments = inertia(name)
    if name == "NH3":
        return np.sqrt(np.pi*np.prod(2*moments*c.k*temp/c.hbar**2))/symmetry[name]
    return 2*moments[-1]*c.k*temp/c.hbar**2/symmetry[name]


def reduced_gibbs(name, temp):
    total_mass = sum(mass[atom[0]] for atom in geometry[name])
    trans = (2*np.pi*total_mass*c.k*temp/c.h**2)**1.5*c.k*temp/P0
    vib = np.prod([1/(-np.expm1(-w*cm_energy/(c.k*temp))) for w in waves[name]])
    return -np.log(trans*rotation(name, temp)*vib)


def log_kf(temp):
    change = (reduced_gibbs("NH3", temp) - 0.5*reduced_gibbs("N2", temp)
              - 1.5*reduced_gibbs("H2", temp))
    return -change - formation0/(c.k*temp)


def thermal_enthalpy(name, temp):
    classical = 4.0 if name == "NH3" else 3.5
    vibration = sum(w*cm_energy/np.expm1(w*cm_energy/(c.k*temp)) for w in waves[name])
    return classical*c.k*temp + vibration


Kf = np.exp(log_kf(T))
enthalpy = (formation0 + thermal_enthalpy("NH3", T)
            - 0.5*thermal_enthalpy("N2", T) - 1.5*thermal_enthalpy("H2", T))
slope = (log_kf(T + 0.1) - log_kf(T - 0.1))/0.2
assert abs(slope/(enthalpy/(c.k*T**2)) - 1) < 1e-5

# Rotational level sums; the classical approximation has a small finite-T error.
moments = inertia("NH3")
B_top, C_top = c.hbar**2/(2*moments[0]), c.hbar**2/(2*moments[-1])
top_sum = 0.0
for J in range(100):
    projection = np.arange(-J, J+1)
    levels = B_top*J*(J+1) + (C_top-B_top)*projection**2
    top_sum += (2*J+1)*np.exp(-levels/kT).sum()/3
assert abs(top_sum/rotation("NH3", T) - 1) < 0.02
J = np.arange(100)
B_h2 = c.hbar**2/(2*inertia("H2")[-1])
h2_sum = np.sum((2*J+1)*np.exp(-B_h2*J*(J+1)/kT))/2
assert abs(h2_sum/rotation("H2", T) - 1) < 0.04

# Feed and deposition equilibrium.
a, g, s, h = 0.20, 0.005, 0.00025, 0.0025
n0 = 1 - a - g - s - h
K = 1.0
alpha_real = 0.03


def deposit(xi, constant=K, hcl=s):
    available, hydrogen = a-xi, h+1.5*xi
    linear = constant*(g+available) + hcl + hydrogen
    offset = constant*g*available - hcl*hydrogen
    return 2*offset/(linear + np.sqrt(linear**2 - 4*(constant-1)*offset))


def amounts(xi, x, hcl=s):
    # Order: NH3, GaCl, HCl, H2, N2.
    nitrogen = 1-a-g-hcl-h
    return np.array([a-xi-x, g-x, hcl+x, h+1.5*xi+x, nitrogen+0.5*xi])


def complete(constant=K, hcl=s, kf=Kf):
    def imbalance(xi):
        n = amounts(xi, deposit(xi, constant, hcl), hcl)
        return n[0] - kf*P/P0*n[3]**1.5*n[4]**0.5/n.sum()
    xi = brentq(imbalance, 0.5*a, a+hcl, xtol=1e-15)
    return xi, deposit(xi, constant, hcl)


def gibbs(xi, x):
    n = amounts(xi, x)
    if np.min(n) <= 0:
        return 1e3
    mu_ammonia = -np.log(Kf)
    mu_solid = mu_ammonia - np.log(K)
    return np.sum(n*np.log(n/n.sum()*P/P0)) + n[0]*mu_ammonia + x*mu_solid


xi_eq, x_eq = complete()
n_eq = amounts(xi_eq, x_eq)
xi_real = alpha_real*a
x_real = deposit(xi_real)
n_real = amounts(xi_real, x_real)


def log_gibbs(v):
    if max(v) > 0:
        return 1e3
    x = np.exp(v[1])-s
    return gibbs(a-x-np.exp(v[0]), x)


options = {"xatol": 1e-8, "fatol": 1e-16, "maxiter": 1500}
trial = np.log([1e-4, 1e-5])
for repeat in range(3):
    trial = minimize(log_gibbs, trial, method="Nelder-Mead", options=options).x
# Rounding makes the Gibbs minimum flat for trace species.
assert np.max(np.abs(np.exp(trial)/n_eq[[0, 2]] - 1)) < 0.01


def minimized_deposit(xi):
    low, high = -s+1e-12, min(g, a-xi)-1e-12
    return minimize_scalar(lambda x: gibbs(xi, x), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-12}).x


for fraction in (0.03, 0.3, 0.7, 0.95):
    assert abs(minimized_deposit(fraction*a)-deposit(fraction*a)) < 1e-7
alpha_turn = (K*g*a-s*h)/(a*(K*g+1.5*s))
assert minimized_deposit((alpha_turn-0.01)*a) > 0
assert minimized_deposit((alpha_turn+0.01)*a) < 0
trace = Kf*P/P0*(h+1.5*a)**1.5*(n0+0.5*a)**0.5/(1+a)
assert abs(trace/n_eq[0]-1) < 0.01
assert n_eq[0]/a < 0.001 and x_eq < 0 < x_real
for constant in (0.01, 0.1, 1, 10, 100):
    assert deposit(xi_real, constant) > 0
    assert complete(constant)[1] < 0
clean_yield = complete(hcl=0.0)[1]/g
assert 0 < clean_yield < 0.001
kf_range = Kf*np.exp(np.array([-0.1, 0.1])*c.e/kT)
residual_range = []
for value in kf_range:
    xi, x = complete(kf=value)
    residual_range.append(amounts(xi, x)[0]/a)
    assert x < 0

# Exact oscillator counting on a 10 1/cm grid, plus three classical rotations.
grain = 10
grid = np.arange(0, 120001, grain)
states = np.zeros(len(grid))
states[0] = 1
for wave in waves["NH3"]:
    step = wave//grain
    for i in range(step, len(states)):
        states[i] += states[i-step]
weights = states*np.exp(-grid*cm_energy/kT)
weights /= weights.sum()


def energetic_fraction(threshold):
    missing = np.maximum(threshold-grid*cm_energy, 0)/kT
    return np.sum(weights*gammaincc(1.5, missing))


rng = np.random.default_rng(14)
sample = rng.gamma(1.5, kT, 400000)
for wave in waves["NH3"]:
    excitation = wave*cm_energy
    sample += excitation*(rng.geometric(-np.expm1(-excitation/kT), 400000)-1)
low_threshold = 5000*cm_energy
assert abs(np.mean(sample > low_threshold)/energetic_fraction(low_threshold)-1) < 0.02

diameter = 0.35e-9
residence = 5.0
m_ammonia = mass["N"]+3*mass["H"]
m_nitrogen = 2*mass["N"]
reduced_mass = m_ammonia*m_nitrogen/(m_ammonia+m_nitrogen)
density = P/kT
collision = np.pi*diameter**2*density*np.sqrt(8*kT/(np.pi*reduced_mass))
gas_rate = collision*energetic_fraction(bond0)
gas_loss = -np.expm1(-gas_rate*residence)
rate_ten = -np.log(0.9)/residence
threshold_ten = brentq(lambda e: collision*energetic_fraction(e*c.e)-rate_ten, 2, 6)
assert gas_loss < 0.1

# Wall reaction and diffusion in a cylindrical reactor.
radius = 0.025
speed = np.sqrt(8*kT/(np.pi*m_ammonia))
gamma_ten = rate_ten*2*radius/speed
diffusion = 3/(8*density*diameter**2)*np.sqrt(kT/(2*np.pi*reduced_mass))
j_zero = jn_zeros(0, 1)[0]
wall_time = radius**2/(j_zero**2*diffusion)
cells = 160
dr = 1/cells
operator = np.zeros((cells, cells))
for i in range(cells):
    center, inner, outer = (i+0.5)*dr, i*dr, (i+1)*dr
    outer_factor = 2 if i == cells-1 else 1
    operator[i, i] = (inner+outer_factor*outer)/(center*dr**2)
    if i:
        operator[i, i-1] = -inner/(center*dr**2)
    if i < cells-1:
        operator[i, i+1] = -outer/(center*dr**2)
lowest = np.min(np.linalg.eigvals(operator).real)
assert abs(lowest/j_zero**2-1) < 0.001
assert wall_time < residence

# Assumed GaCl + 2 HCl = GaCl3 + H2 constant, in 1/Torr.
K_trichloride = 0.01
p_real = n_real/n_real.sum()*P/c.torr
p_eq = n_eq/n_eq.sum()*P/c.torr
trichloride_ratio = K_trichloride*p_real[2]**2/p_real[3]
assert trichloride_ratio < 0.1


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Temperature", T, "K")
show("Total pressure", P/c.torr, "Torr")
show("Standard pressure", P0/c.torr, "Torr")
for label, value in zip(("NH3", "GaCl", "HCl", "H2", "N2"), (a, g, s, h, n0)):
    show("Feed mole fraction " + label, value)
show("Assumed deposition constant K", K)
show("Assumed decomposed fraction alpha", alpha_real)
show("NH3 formation energy at 0 K", formation0/c.e, "eV per NH3")
show("NH3 formation enthalpy at 1300 K", enthalpy/c.e, "eV per NH3")
show("NH3 formation constant Kf", Kf)
show("NH3 left at complete equilibrium", 100*n_eq[0]/a, "% of feed")
show("NH3 left, trace formula", 100*trace/a, "% of feed")
show("NH3 left if formation energy is 0.1 eV higher", 100*residual_range[0], "%")
show("NH3 left if formation energy is 0.1 eV lower", 100*residual_range[1], "%")
for i, label in enumerate(("NH3", "GaCl", "HCl", "H2", "N2")):
    print(f"{label} pressure, complete / constrained: {p_eq[i]:.5g} / {p_real[i]:.5g} Torr")
show("GaN yield, complete equilibrium", 100*x_eq/g, "% of GaCl feed")
show("GaN yield, complete equilibrium without feed HCl", 100*clean_yield, "%")
for fraction in (0, 0.03, 0.1, 0.3, 0.7, 0.95):
    show(f"GaN yield at alpha {fraction:g}", 100*deposit(fraction*a)/g, "% of GaCl feed")
show("Alpha where growth turns to etching", alpha_turn)
for constant in (0.01, 100):
    show(f"Constrained GaN yield for K {constant:g}", 100*deposit(xi_real, constant)/g, "%")
show("N-H dissociation energy at 0 K", bond0/c.e, "eV")
show("Assumed collision diameter", diameter*1e9, "nm")
show("Collision frequency", collision, "1/s")
show("Gas-phase decomposition rate", gas_rate, "1/s")
show("Gas-phase decomposition lifetime", 1/gas_rate, "s")
show("Residence time", residence, "s")
show("Gas-phase NH3 loss in residence time", 100*gas_loss, "%")
show("Threshold energy for 10% gas-phase loss", threshold_ten, "eV")
show("Chain amplification needed for 10% loss", rate_ten/gas_rate)
show("Reactor radius", radius*1e3, "mm")
show("Wall reaction probability for 10% loss", gamma_ten)
show("Diffusion time to a perfectly reactive wall", wall_time, "s")
show("Assumed GaCl3 formation constant", K_trichloride, "1/Torr")
show("GaCl3 to GaCl ratio, constrained gas", 100*trichloride_ratio, "%")
print("every check passed")
```

Running it gives:

```
Temperature: 1300 K
Total pressure: 760 Torr
Standard pressure: 750.06 Torr
Feed mole fraction NH3: 0.2
Feed mole fraction GaCl: 0.005
Feed mole fraction HCl: 0.00025
Feed mole fraction H2: 0.0025
Feed mole fraction N2: 0.79225
Assumed deposition constant K: 1
Assumed decomposed fraction alpha: 0.03
NH3 formation energy at 0 K: -0.31661 eV per NH3
NH3 formation enthalpy at 1300 K: -0.49953 eV per NH3
NH3 formation constant Kf: 5.9662e-05
NH3 left at complete equilibrium: 0.0039602 % of feed
NH3 left, trace formula: 0.0039585 % of feed
NH3 left if formation energy is 0.1 eV higher: 0.001622 %
NH3 left if formation energy is 0.1 eV lower: 0.0096685 %
NH3 pressure, complete / constrained: 0.0050153 / 143.09 Torr
GaCl pressure, complete / constrained: 3.3242 / 0.31052 Torr
HCl pressure, complete / constrained: 8.7007e-05 / 3.6557 Torr
H2 pressure, complete / constrained: 191.62 / 12.155 Torr
N2 pressure, complete / constrained: 565.05 / 600.79 Torr
GaN yield, complete equilibrium: -4.9973 % of GaCl feed
GaN yield, complete equilibrium without feed HCl: 0.0026175 %
GaN yield at alpha 0: 96.209 % of GaCl feed
GaN yield at alpha 0.03: 91.779 % of GaCl feed
GaN yield at alpha 0.1: 81.917 % of GaCl feed
GaN yield at alpha 0.3: 56.94 % of GaCl feed
GaN yield at alpha 0.7: 17.777 % of GaCl feed
GaN yield at alpha 0.95: -1.4451 % of GaCl feed
Alpha where growth turns to etching: 0.92965
Constrained GaN yield for K 0.01: 9.6023 %
Constrained GaN yield for K 100: 99.908 %
N-H dissociation energy at 0 K: 4.4932 eV
Assumed collision diameter: 0.35 nm
Collision frequency: 3.5027e+09 1/s
Gas-phase decomposition rate: 0.0015783 1/s
Gas-phase decomposition lifetime: 633.61 s
Residence time: 5 s
Gas-phase NH3 loss in residence time: 0.78603 %
Threshold energy for 10% gas-phase loss: 4.1565 eV
Chain amplification needed for 10% loss: 13.351
Reactor radius: 25 mm
Wall reaction probability for 10% loss: 8.2867e-07
Diffusion time to a perfectly reactive wall: 0.49446 s
Assumed GaCl3 formation constant: 0.01 1/Torr
GaCl3 to GaCl ratio, constrained gas: 1.0995 %
every check passed
```
